\section*{Finding the GaAs/AlGaAs conduction-band offset from a parabolic well's level spacing}

\section*{Question}

I have an exercise on a GaAs/AlGaAs parabolic quantum well. The band gap rises quadratically from the centre, and the total rise at the edges is $\Delta E_g=0.37$ eV. The electron levels are spaced by $0.0295$ eV. The well width is $50\pm1.5$ nm and the effective mass is $0.067\pm0.002$ electron masses. I am to find $Q_c$, the fraction of the gap step that appears in the conduction band, from
\[
\hbar\omega=\frac{2\hbar}{L}\sqrt{\frac{2Q_c\Delta E_g}{m}} .
\]

I took 50 nm as the distance from the centre to one edge, so I put $L=100$ nm into the formula. That gave $Q_c\approx2.6$, which cannot be a fraction. Where does the formula come from, and which width does it want? Width and mass are each known to about 3\%: does that make $Q_c$ good to 3\%, to 6\%, or to something else? And can I trust a harmonic oscillator with one fixed mass when the aluminium content changes across the well?

\section*{Answer}

The formula wants the full distance between the two edges, which is what the quoted 50 nm is. Deriving it shows where the factor of four in your result came from.

\subsection*{From the band edge to the spacing}

I use atomic units in the algebra, $\hbar=m_e=e=1$, so $m$ is the mass in electron masses. Put the edges at $z=\pm L/2$ and measure energy from the conduction-band edge at the centre. If the gap itself is parabolic and a fixed fraction $Q_c$ of its change goes to the conduction band, then
\begin{equation}
V(z)=Q_c\Delta E_g\left(\frac{2z}{L}\right)^2=\frac{4Q_c\Delta E_g}{L^2}\,z^2 .
\end{equation}
At $z=\pm L/2$ the bracket is one and $V=Q_c\Delta E_g$, as required. Comparing with $V=\tfrac12m\omega^2z^2$ gives
\begin{equation}
\frac{m\omega^2}{2}=\frac{4Q_c\Delta E_g}{L^2}
\quad\Longrightarrow\quad
\omega=\frac2L\sqrt{\frac{2Q_c\Delta E_g}{m}} .
\end{equation}

To see that $\omega$ is the level spacing, set $z=l\xi$ with $l^2=1/(m\omega)$. Both $1/(ml^2)$ and $m\omega^2l^2$ equal $\omega$, so
\begin{equation}
H=-\frac1{2m}\frac{d^2}{dz^2}+\frac{m\omega^2z^2}{2}
=\frac{\omega}{2}\left(-\frac{d^2}{d\xi^2}+\xi^2\right).
\end{equation}
Take $\psi_0=\pi^{-1/4}e^{-\xi^2/2}$ and $\psi_1=\sqrt2\,\xi\psi_0$. Differentiation gives $\psi_0''=(\xi^2-1)\psi_0$ and $\psi_1''=(\xi^2-3)\psi_1$. Their energies are therefore $\omega/2$ and $3\omega/2$. They have no node and one node, so they are the two lowest levels, and their spacing is $\omega$. Restoring $\hbar$ gives your formula.

Squaring and solving for the fraction,
\begin{equation}
Q_c=\frac{mL^2\omega^2}{8\Delta E_g}
=\frac{\omega}{8\Delta E_g}\left(\frac Ll\right)^2 ,
\end{equation}
where the last form uses $m\omega=1/l^2$. For your mass and spacing, $l=\sqrt{\hbar/(m\omega)}=6.209$ nm in ordinary units. Hence
\begin{equation}
Q_c=\frac{0.0295}{8\times0.37}\left(\frac{50}{6.209}\right)^2=0.646 .
\end{equation}
Doubling $L$ multiplies this by four and gives your 2.6. Such a value would make the valence-band edge rise away from the centre too, so holes would not be confined there. That contradicts the alignment in which this well confines both carriers. The conduction-band step is $0.646\times0.37=0.239$ eV.

\subsection*{Propagating the two errors}

Take the logarithm of the inversion formula and differentiate:
\begin{equation}
\frac{\delta Q_c}{Q_c}=2\frac{\delta L}{L}+\frac{\delta m}{m}
+2\frac{\delta\omega}{\omega}-\frac{\delta(\Delta E_g)}{\Delta E_g}.
\end{equation}
The exercise gives no error for the spacing or the gap step, so I hold both fixed. A 1\% error in the spacing alone would shift $Q_c$ by 2\%; if independent, it would join the other contributions in quadrature.

Square the first two terms and average. With standard errors $\sigma_L,\sigma_m$ and correlation $r$, defined by $\langle\delta L\,\delta m\rangle=r\sigma_L\sigma_m$,
\begin{equation}
\left(\frac{\sigma_Q}{Q_c}\right)^2
=4\left(\frac{\sigma_L}{L}\right)^2+\left(\frac{\sigma_m}{m}\right)^2
+4r\frac{\sigma_L}{L}\frac{\sigma_m}{m}.
\end{equation}
For independent measurements $r=0$. The two contributions to $\sigma_Q$ are
\begin{align}
\text{width:}\quad&2\times\frac{1.5}{50}\times0.646=0.039,\\
\text{mass:}\quad&\frac{0.002}{0.067}\times0.646=0.019 .
\end{align}
They combine to $\sqrt{0.039^2+0.019^2}=0.043$, so within the ideal model
\begin{equation}
Q_c=0.65\pm0.04 .
\end{equation}
The relative error is 6.7\%. It is neither 3\% nor 6\%, because the width enters squared and the mass adds in quadrature.

If $L$ and $m$ came from one fit, their errors could be correlated. The same formula gives $\sigma_Q=0.051$ for $r=0.5$ and $0.034$ for $r=-0.5$. In the second case an overestimated width tends to go with an underestimated mass, and the errors partly cancel.

The width is the better target for improvement. With the mass held fixed, an error of 0.01 in $Q_c$ corresponds to
\begin{equation}
\delta L=\frac{L}{2Q_c}\times0.01=0.387\ \text{nm}=3.87\ \text{\AA}.
\end{equation}

\subsection*{Changing mass and a nonparabolic band}

Your worry about the mass is justified, but the low levels stay near the centre. I estimate each correction by first-order perturbation theory: average the added energy in $\psi_1$ and subtract its average in $\psi_0$.

The Gaussian averages in $\psi_0$ are $\langle\xi^2\rangle=\tfrac12$, $\langle\xi^4\rangle=\tfrac34$ and $\langle\xi^6\rangle=\tfrac{15}8$; each follows from the one before by integration by parts. Since $\psi_1^2=2\xi^2\psi_0^2$, the averages in $\psi_1$ are $\langle\xi^2\rangle=\tfrac32$ and $\langle\xi^4\rangle=\tfrac{15}4$. From $\psi_0$ to $\psi_1$ they rise by 1 and 3.

\textit{Graded mass.} Let the mass be $m(1+bu^2)$ with $u=2z/L$. Taking an aluminium fraction of 0.30 at the edge and a mass slope of 0.083 per unit fraction, $b=0.083\times0.30/0.067=0.37$. The kinetic operator is $p\,[2m(z)]^{-1}p$. Near the centre $1/(1+bu^2)\approx1-bu^2$, so its average changes by
\begin{equation}
-\frac{b}{2m}\frac4{L^2}\int z^2\left|\frac{d\psi}{dz}\right|^2dz
=-\frac{2b}{mL^2}\int\xi^2\left|\frac{d\psi}{d\xi}\right|^2d\xi ,
\end{equation}
where $\psi$ is normalised in the variable of each integral. For $\psi_0'=-\xi\psi_0$ the last integral is $\tfrac34$. For $\psi_1'=\sqrt2(1-\xi^2)\psi_0$ it is $2(\tfrac12-\tfrac32+\tfrac{15}8)=\tfrac74$. The difference is one, and $1/m=\omega l^2$, so
\begin{equation}
\frac{\delta\omega}{\omega}=-2b\frac{l^2}{L^2}=-1.15\% .
\end{equation}

\textit{Nonparabolic band.} Let the kinetic energy $E$ above the local band edge obey $E(1+aE)=p^2/2m\equiv T$. To first order in $a$, $E=T-aT^2$. The oscillator has the same form in momentum as in position, with $pl$ in place of $\xi$, so $\langle p^4\rangle$ rises by $3/l^4$ between the levels. Then
\begin{equation}
\frac{\delta\omega}{\omega}=-\frac{a}{\omega}\frac{3}{4m^2l^4}
=-\frac34a\omega=-1.33\%
\end{equation}
for $a=0.60$ eV$^{-1}$.

Solving the two modified equations by finite differences, the second in momentum space, gives $-1.04\%$ and $-1.28\%$. The small differences from the estimates are higher-order terms. Adding the two numerical shifts, which neglects their interplay, gives $-2.32\%$. The observed spacing is then $0.9768$ times the ideal one. Since $Q_c\propto\omega^2$,
\begin{equation}
Q_c^{\rm corrected}=\frac{0.646}{0.9768^2}=0.677 .
\end{equation}
Each shift has a known sign and an estimated size, so it should be corrected for, not folded into the random error. Here both push the same way and do not cancel. The correction of 0.03 is a little smaller than the error of 0.04 from width and mass.

\subsection*{What exactly is parabolic?}

The formula needs a parabolic gap. Suppose instead that the aluminium fraction is parabolic, $x=x_eu^2$, and the gap rises as $c_1x+c_2x^2$. The second term is quartic in $z$ and supplies a share $s=c_2x_e^2/\Delta E_g$ of the edge step. At fixed $Q_c$ and fixed total step, the potential changes by
\begin{equation}
\delta V=sQ_c\Delta E_g(u^4-u^2)
=\frac{s\omega}{2}\left(\frac{4l^2}{L^2}\xi^4-\xi^2\right),
\end{equation}
because $Q_c\Delta E_gu^2=\tfrac12\omega\xi^2$ and $u^2=4l^2\xi^2/L^2$. Using the rises of 3 and 1 found above,
\begin{equation}
\frac{\delta\omega}{\omega}=-s\left(\frac12-\frac{6l^2}{L^2}\right).
\end{equation}
For an illustrative $s=0.10$ this is $-4.07\%$; a finite-difference solution gives $-4.12\%$. If the true $Q_c$ were 0.646, the simple formula would then return a value 0.052 too low. That exceeds the error from width and mass, so a quartic share of this size cannot be ignored. For small $s$ the bias is roughly proportional to $s$. Finding $s$ takes the alloy's gap law as well as the actual growth profile, and a negative $c_2$ reverses the sign of the bias.

\subsection*{Where the model stops}

\textit{High levels.} A real well does not continue as a parabola beyond its edges. I solved the constant-mass well with a flat barrier outside, by finite differences. The lowest spacing stays at 0.0295 eV, but the spacing between levels 6 and 7, counting from zero, is 0.0281 eV. Level 7 of the full parabola has its classical turning point at $\xi=\sqrt{15}=3.87$, close to the edge at $L/(2l)=4.03$. Its tail reaches the region where the real potential lies below the parabola, which lowers its energy. Use the bottom of the ladder.

\textit{Charge.} Electrons in the ground level repel one another and flatten the well. In the Hartree approximation, with no other field inside the well, a sheet density of $10^{10}$ cm$^{-2}$ and relative permittivity 13 lower the level spacing by about 0.6\%. This is a shift of one-electron levels, not of an absorption line. For light polarized along $z$ in an ideal parabola with constant mass, the electrons' collective response cancels this shift and the line stays at $\hbar\omega$, a result known as the generalized Kohn theorem.

\textit{Field.} A uniform force adds a term $Fz$, and
\begin{equation}
\frac{m\omega^2z^2}{2}+Fz=\frac{m\omega^2}{2}\left(z+\frac{F}{m\omega^2}\right)^2-\frac{F^2}{2m\omega^2}.
\end{equation}
With one constant mass, the parabola moves but keeps its curvature, so its spacing is unchanged. In a finite well this holds while the displaced low states stay clear of the edges and escape by tunnelling is negligible. With a graded mass it is only approximate, because the displaced states sample a heavier mass. For the grading used above, a field of 50 kV/cm moves the centre by 6.5 nm and lowers the spacing by a further 1.2\% relative to the same graded well at zero field.

\textit{Temperature.} For a dilute thermal population, the ratio of level 1 to level 0 is $e^{-\hbar\omega/k_BT}$. It is 0.32 at 300 K and about $10^{-15}$ at 10 K. A cold sample isolates the lowest transition, provided the sheet density stays well below about $8\times10^{11}$ cm$^{-2}$, where level 1 starts to fill even at zero temperature. The mass and gap step must belong to the same temperature as the spacing.

\subsection*{Beside a real GaAs/AlGaAs well}

The mass, gap step and aluminium content used here are rough typical values for this material system, and the spacing is the exercise's own datum. Offset fractions in use for GaAs/AlGaAs lie roughly between 0.6 and 0.7, so neither 0.65 nor 0.68 is out of place. Real wells break the assumption of one constant, parabolic-band mass, which moves the answer up by about 0.03 here. That figure takes both the gap and the aluminium fraction as parabolic, that is, a gap linear in composition; a quartic share $s$ adds a bias of either sign that can be larger. The spacing must also be that of electrons alone: a spectrum of transitions between valence and conduction levels contains hole energies as well, and cannot be put into this formula unseparated.

Numbers in the example were calculated in double precision.
